# Orbit-orbit interaction in p, d and f shells and the Trees parameter

For the free ion Ti²⁺ in the configuration 3d², a calculation with two correlated valence electrons gives a term $\alpha_T L(L+1)$ in the energies with $\alpha_T=+61.6$ cm⁻¹. The magnetic interaction between the orbital currents of the same two electrons also gives a term in $L(L+1)$, but its coefficient is $-1.10$ cm⁻¹. Both numbers belong to one basis and a frozen core; other bases and a relaxed core give about 55 to 65 cm⁻¹ for the first and $-1.08$ to $-1.29$ cm⁻¹ for the second. The negative sign follows from a theorem valid for every radial function. The small size is a computed result for this ion and not part of the theorem.

## Setting and theorem

Hartree atomic units are used, and $\alpha$ is the fine-structure constant. The orbit-orbit interaction is

$$H_{oo}=-\frac{\alpha^2}{2}\sum_{i<j}\left[\frac{\mathbf p_i\cdot\mathbf p_j}{r_{ij}}+\frac{\mathbf r_{ij}\cdot(\mathbf r_{ij}\cdot\mathbf p_i)\mathbf p_j}{r_{ij}^3}\right].$$

It is taken to first order, inside a configuration $l^N$ whose orbitals $\varphi_m=R(r)Y_{lm}$ share one real radial function. Put $P=rR$, $\int P^2dr=1$, and

$$N_k=\iint P^2(r)P^2(r')\,\frac{r_<^{k-1}}{r_>^{k+2}}\,dr\,dr'.$$

Let $u^k$ be the one-electron tensor with reduced element $\langle l\|u^k\|l\rangle=1$, in the convention $\langle m'|u^k_q|m\rangle=(-1)^{l-m'}\begin{pmatrix}l&k&l\\-m'&q&m\end{pmatrix}$, and let $U^k=\sum_iu^k_i$. Define

$$C=\sum_{k\ \rm odd}(2k+1)\,U^k\cdot U^k,\qquad G=\tfrac14(3U^1\cdot U^1+11U^5\cdot U^5).$$

$C$ is the Casimir operator of SO($2l+1$); $G$, used for $l=3$, is that of G₂.

**Theorem.** Within $l^N$, $H_{oo}=aL(L+1)+bC+gG+cN$, with

- p: $a=-\alpha^2N_1/4$, $b=g=0$, $c=\alpha^2N_1/2$;
- d: $a=-\alpha^2\left(\frac{N_1}4-\frac{3N_3}{98}\right)$, $b=-\frac{15}{49}\alpha^2N_3$, $g=0$, $c=\alpha^2\left(\frac{3N_1}2+\frac{3N_3}7\right)$;
- f: $a=-\alpha^2\left(\frac{N_1}4-\frac{5N_5}{484}\right)$, $b=-\alpha^2N_3$, $g=\alpha^2\left(4N_3-\frac{140}{121}N_5\right)$, $c=\alpha^2\left(3N_1+N_3+\frac{5N_5}{11}\right)$.

In all three shells $a<0$.

## Lemma 1: only currents on spheres matter

*Inside the shell, $H_{oo}=-\alpha^2\sum_{i<j}\iint \mathbf j_i(\mathbf r)\cdot\mathbf j_j(\mathbf r')/|\mathbf r-\mathbf r'|$, where $\mathbf j$ has the matrix elements*

$$\mathbf j_{m'm}=\frac1{2i}\left(\varphi_{m'}^*\nabla\varphi_m-\varphi_m\nabla\varphi_{m'}^*\right).$$

*Proof.* With $\mathbf s=\mathbf r_{ij}$ and $D_{ab}=\frac12(\delta_{ab}/s+s_as_b/s^3)$, each pair contributes $-\alpha^2D_{ab}p_{ia}p_{jb}$, repeated indices being summed. Since $\partial_a(s_as_b)=4s_b$ and $s_as_b\,\partial_as^{-3}=-3s_b/s^3$,

$$\partial_aD_{ab}=\tfrac12\left(-\frac{s_b}{s^3}+\frac{4s_b}{s^3}-\frac{3s_b}{s^3}\right)=0.$$

There is no point term at $s=0$: the flux of $D_{ab}$ through a sphere of radius $\epsilon$ is of order $\epsilon^2/\epsilon$. The momenta therefore commute with $D$ in the contracted product. Averaging over the positions of $p_i$ and $p_j$ to the left and right of $D$ gives the symmetrized currents, coupled by $D_{ab}$.

The radial part of $\mathbf j_{m'm}$ is proportional to $RR'-RR'=0$. Its divergence is $(\varphi_{m'}^*\nabla^2\varphi_m-\varphi_m\nabla^2\varphi_{m'}^*)/2i$. The radial derivatives cancel because $R$ is common, and the angular parts cancel because both orbitals have the eigenvalue $l(l+1)$. Hence $\nabla\cdot\mathbf j=0$.

Finally $\partial_a\partial_bs=\delta_{ab}/s-s_as_b/s^3$, so $D_{ab}=\delta_{ab}/s-\frac12\partial_a\partial_bs$. Integrated by parts, the second term acts on $\nabla\cdot\mathbf j=0$ and drops out. ∎

The proof relies on the common radial function. Between shells with different radial functions the currents generally have radial parts, and the proof no longer applies.

## Lemma 2: multipole form

*Let $C_{kq}=\sqrt{4\pi/(2k+1)}\,Y_{kq}$ and $T^k_q=(r\nabla C_{kq})\cdot\mathbf l$. Then*

$$H_{oo}=-\alpha^2\sum_{i<j}\sum_{k}\frac{N_k}{k(k+1)}\,T^k_i\cdot T^k_j,\qquad k=1,3,\dots,2l-1.$$

*Proof.* Write $\mathbf j=(R^2/r)\mathbf v$, where $\mathbf v$ depends on angles alone. A tangential field without divergence on a sphere is a rotated gradient, so it can be expanded in $\mathbf A_{kq}=\mathbf r\times\nabla C_{kq}=i\,\mathbf l\,C_{kq}$, $k\ge1$. These fields are orthogonal, with

$$\int|\mathbf A_{kq}|^2d\Omega=\int C_{kq}^*\,\mathbf l^2C_{kq}\,d\Omega=\frac{4\pi k(k+1)}{2k+1}.$$

To project $\mathbf v$, integrate by parts with $\mathbf A$ free of divergence. The two halves of the current become equal, and $(\mathbf r\times\mathbf g)\cdot\mathbf p=-\mathbf g\cdot(\mathbf r\times\mathbf p)$ gives

$$\int\mathbf A_{kq}\cdot\mathbf v\,d\Omega=-i\int Y_{lm'}^*\,\mathbf A_{kq}\cdot r\nabla Y_{lm}\,d\Omega=-\langle m'|T^k_q|m\rangle.$$

Hence $\mathbf v=-\sum_{kq}\frac{2k+1}{4\pi k(k+1)}T^k_q\mathbf A_{kq}^*$.

The Cartesian components of $\mathbf A_{kq}$ are harmonics of degree $k$, because $\mathbf l$ does not change the degree. On them the angular part of $1/|\mathbf r-\mathbf r'|$ acts as $\frac{4\pi}{2k+1}r_<^k/r_>^{k+1}$. The factors multiply to

$$\left[\frac{2k+1}{4\pi k(k+1)}\right]^2\frac{4\pi}{2k+1}\,\frac{4\pi k(k+1)}{2k+1}=\frac1{k(k+1)}.$$

The two factors $1/r$ in the currents give $1/(r_<r_>)$, which turns the radial integral into $N_k$.

For the selection rule use $r^kC_{kk}=n_k(x+iy)^k$, $|n_k|=\sqrt{(2k)!}/(2^kk!)$. As $\mathbf r\cdot\mathbf l=0$, the radial part of the gradient does not contribute, and

$$T^k_k=k\,n_k(\sin\theta\,e^{i\phi})^{k-1}l_+ .\tag{1}$$

The angular factor is a harmonic of degree $k-1$. Parity lets it connect $l$ with $l$ if $k-1$ is even, and a tensor of rank $k$ needs $k\le2l$. ∎

For $k=1$, $T^1=\mathbf l$, and a pair has the energy $-\frac12\alpha^2N_1\,\mathbf l_i\cdot\mathbf l_j$. Currents circulating in the same sense attract; this is the origin of the negative sign.

## Lemma 3: reduced elements

*With $t_k=\langle l\|T^k\|l\rangle$: $t_1^2=l(l+1)(2l+1)$; for d, $t_3^2=360/7$; for f, $t_3^2=168$ and $t_5^2=2100/11$.*

*Proof.* The first value is the trace of $\mathbf l^2$. For the others, the orthogonality of the 3j symbols gives

$$t_k^2=(2k+1)\sum_m|\langle m+k|T^k_k|m\rangle|^2 .$$

Elements related by $m\to-m-k$ have equal magnitude. Let $x=\cos\theta$.

*d, $k=3$.* Here $3|n_3|=3\sqrt5/4$ and $l_+|{-1}\rangle=\sqrt6\,|0\rangle$. The angular integral is

$$\langle2|\sin^2\theta e^{2i\phi}|0\rangle=\frac{5\sqrt3}{8\sqrt2}\int_{-1}^1(1-x^2)^2(3x^2-1)dx=-\frac{5\sqrt3}{8\sqrt2}\,\frac{64}{105}=-\frac{8}{7\sqrt6}.$$

The element has magnitude $\frac{3\sqrt5}4\cdot\frac87=6\sqrt5/7$. There are two such elements, so $t_3^2=7\cdot2\cdot180/49=360/7$.

*f, $k=3$.* Now $l_+$ gives $\sqrt{12}$ for both $m=0$ and $m=-1$. The angular integrals have magnitudes $\langle3|\cdot|1\rangle=4\sqrt{15}/45$ and $\langle2|\cdot|0\rangle=8\sqrt{15}/(45\sqrt2)$. Multiplied by $\sqrt{12}\cdot3\sqrt5/4$ they give $2$ and $2\sqrt2$. Hence $t_3^2=7\cdot2(4+8)=168$.

*f, $k=5$.* Here $5|n_5|=15\sqrt7/16$ and $l_+|{-2}\rangle=\sqrt{10}\,|{-1}\rangle$. The angular integral has magnitude

$$\frac{7\sqrt{15}}{32}\left|\int_{-1}^1(1-x^2)^4(5x^2-1)dx\right|=\frac{7\sqrt{15}}{32}\cdot\frac{512}{1155}=\frac{16\sqrt{15}}{165}.$$

The element is $5\sqrt{42}/11$ in magnitude, and $t_5^2=11\cdot2\cdot1050/121=2100/11$. ∎

## Proof of the theorem

Replace $T^k$ by $t_ku^k$ and set $h_k=\alpha^2N_kt_k^2/[k(k+1)]$. For one electron $u^k\cdot u^k=1/(2l+1)$, so $\sum_{i<j}u^k_i\cdot u^k_j=\frac12[U^k\cdot U^k-N/(2l+1)]$ and

$$H_{oo}=-\frac12\sum_{k\ \rm odd}h_k\left[U^k\cdot U^k-\frac N{2l+1}\right].\tag{2}$$

Since $\mathbf L=t_1U^1$, one has $U^1\cdot U^1=L(L+1)/t_1^2$.

**p shell.** $h_1=3\alpha^2N_1$ and $t_1^2=6$. Thus $a=-h_1/12=-\alpha^2N_1/4$ and $c=h_1/6$.

**d shell.** $h_1=15\alpha^2N_1$, $h_3=\frac{30}7\alpha^2N_3$, $t_1^2=30$. From $C=3U^1\cdot U^1+7U^3\cdot U^3$,

$$U^3\cdot U^3=\tfrac17(C-3U^1\cdot U^1).$$

Therefore $a=-\frac1{60}(h_1-\frac37h_3)$, $b=-h_3/14$, $c=(h_1+h_3)/10$, which are the stated values.

**f shell.** $h_1=42\alpha^2N_1$, $h_3=14\alpha^2N_3$, $h_5=\frac{70}{11}\alpha^2N_5$, $t_1^2=84$. The definitions of $G$ and $C$ give

$$U^5\cdot U^5=\tfrac1{11}(4G-3U^1\cdot U^1),\qquad U^3\cdot U^3=\tfrac17(C-4G).$$

In the second relation $U^1\cdot U^1$ has cancelled, so $N_3$ does not enter $a$. One finds $a=-\frac1{168}(h_1-\frac3{11}h_5)$, $b=-h_3/14$, $g=\frac27h_3-\frac2{11}h_5$ and $c=(h_1+h_3+h_5)/14$.

**Sign.** The integrand of $N_{k+2}$ is that of $N_k$ times $r_<^2/r_>^2$, which is below 1 except on the line $r=r'$. Hence $0<N_{k+2}<N_k$, and

$$-\frac{\alpha^2N_1}4<a<-\frac{43}{196}\alpha^2N_1\ \ (\mathrm d),\qquad-\frac{\alpha^2N_1}4<a<-\frac{29}{121}\alpha^2N_1\ \ (\mathrm f).$$

The upper bounds are negative. ∎

They are approached by a thin shell at radius $r_0$, where every $N_k$ tends to $r_0^{-3}$. The terms in $N_3$ and $N_5$ thus change the coefficient by at most about 12 % in d and 4 % in f, relative to $\alpha^2N_1/4$.

**Eigenvalues.** In real orbitals the odd tensors span the antisymmetric matrices that generate SO($2l+1$). The operators $A=\sqrt{2k+1}\,u^k_q$ satisfy $\mathrm{Tr}A^\dagger A=1$, while a rotation generator $X_{ab}$ has $\mathrm{Tr}X_{ab}^2=2$, so $C=\frac12\sum_{a<b}X_{ab}^2$. Acting on a state of highest weight $(w_1,\dots,w_l)$, the diagonal generators give $w_i^2$. Reordering the step operators adds $2w_i$ for each later plane $j>i$ and $w_i$ for the unpaired axis, in total $(2l+1-2i)w_i$. Thus

$$C=\tfrac12\sum_iw_i(w_i+2l+1-2i).$$

For d² this is 0 for ¹S, 5 for ¹D and ¹G, and 3 for ³P and ³F. For G₂ the standard eigenvalue is $G=(u_1^2+u_1u_2+u_2^2+5u_1+4u_2)/12$. Its scale agrees with one f electron, $(u_1u_2)=(10)$, for which the definition gives $\frac14(\frac37+\frac{11}7)=\frac12$.

**Numerical test.** The original operator, with both terms, was integrated over six coordinates for every term of p², d² and f² with Gaussian-type radial functions, the p function having a node. The energies agree with the theorem to about $5\times10^{-15}$ of the largest one. The replacement of the kernel in Lemma 1 was tested in the same integrals. The direct d² energies were also used to build the matrix of all 120 states of d³; its spectrum agrees with the group labels to $10^{-14}\alpha^2$ hartree.

## Relation to the Trees parameter

A coefficient of $L(L+1)$ has a meaning once its companion operators are named. In the fit considered here, the term energies are written as Slater integrals times their angular coefficients, plus $\alpha_TL(L+1)$, plus a free multiple of $C$ for d and f, and of $G$ for f. In a p shell $C=\frac12L(L+1)$ is not a separate operator and is left out.

**Proposition.** *For $2\le N\le4l$ and with all these parameters free, the first-order contribution of $H_{oo}$ to $\alpha_T$ is $a$.*

*Proof.* The Coulomb interaction inside $l^N$ contains $u^k_i\cdot u^k_j$ with even $k$ alone, since $C^k$ connects $l$ with $l$ for even $k$. The product space of two $l$ orbitals, without spin, contains each $L=0,\dots,2l$ once, as do the terms of $l^2$. In the trace over this space, products of different rank are orthogonal, because $\mathrm{Tr}\,u^k_qu^{k'}_{q'}=0$ for $k\ne k'$. The odd ones therefore cannot be imitated by Slater integrals. Apart from constants, the operators $L(L+1)$, $C$ (for d and f) and $G$ (for f) are independent combinations of the odd ranks. Their coefficients are therefore unique in $l^2$. For $2\le N\le4l$ a two-particle operator that vanishes on all of $l^N$ also vanishes on $l^2$, so the uniqueness carries over. ∎

The same argument excludes any spin-free pair interaction that depends on position alone, such as the two-electron Darwin term: it has even ranks and does not contribute to $\alpha_T$ in first order.

For d² the parameter can be read from four terms. With $B=F^2/49-5F^4/441$, the Slater differences are $^3P-{}^3F=15B$ and $^1G-{}^1D=7B$. The values of $C$ cancel in both, while $L(L+1)$ changes by $2-12=-10$ and $20-6=14$. Thus

$$^3P-{}^3F=15B-10\alpha_T,\qquad{}^1G-{}^1D=7B+14\alpha_T.$$

Multiplying the second by 15, the first by 7 and subtracting removes $B$ and leaves $(210+70)\alpha_T$:

$$\alpha_T=\frac{15(^1G-{}^1D)-7(^3P-{}^3F)}{280}.\tag{3}$$

## The ion Ti²⁺

The core is taken from a nonrelativistic Hartree–Fock calculation on Ti⁴⁺ in the def2-QZVPP basis and kept frozen. The 3d orbital is optimized for the average of 3d². It gives $N_1=0.4037$ and $N_3=0.2186$ bohr⁻³. Hence

$$\frac{N_1}4-\frac{3N_3}{98}=0.1009-0.0067=0.0942\ \text{bohr}^{-3}.$$

Multiplication by $\alpha^2=5.325\times10^{-5}$ gives $a=-5.02\times10^{-6}$ hartree, or $-1.10$ cm⁻¹. The other coefficients are $b=-0.78$ and $c=8.17$ cm⁻¹.

The shift of the lowest term, ³F, is $12a+3b+2c=-13.21-2.35+16.34=0.78$ cm⁻¹, a near cancellation. The shifts of ¹D, ³P and ¹G are 5.83, 11.79 and $-9.59$ cm⁻¹. Equation (3) returns $[15(-15.42)-7(11.01)]/280=-1.10$ cm⁻¹, as the proposition requires.

The Coulomb part is treated by full configuration interaction of the two valence electrons in 84 orbitals. In cm⁻¹ above ³F:

| Calculation | ¹D | ³P | ¹G |
|---|---:|---:|---:|
| 3d² alone | 10332 | 12527 | 16178 |
| full valence interaction | 8247 | 11014 | 14537 |

For 3d² alone equation (3) gives zero, as it must for Slater energies. With correlation,

$$\alpha_T=\frac{15(6290.0)-7(11013.8)}{280}=61.6\ \text{cm}^{-1}.$$

The full valence interaction, which also lets the 3d orbital adapt to each term, widens $^1G-{}^1D$ by 444 cm⁻¹ and narrows $^3P-{}^3F$ by 1513 cm⁻¹. By (3) these changes contribute $+23.8$ and $+37.8$ cm⁻¹. The adaptation of the orbital is not the source of the positive sign: single excitations 3d→nd alone give about $-5$ cm⁻¹ and all pairs of d orbitals about $-8$ cm⁻¹, so the positive value comes from configurations containing s, p and f orbitals. The orbit-orbit part, taken to first order with the average 3d orbital, is $-1.8$ % of their sum and lowers the total to 60.5 cm⁻¹.

This is a model value, not the measured parameter. Core excitations, core-valence correlation and the remaining relativistic effects are left out. The basis ends at g functions, and the digits shown belong to this basis and this core. With the same frozen core, $\alpha_T$ is 54.8 cm⁻¹ in def2-TZVPP and about 64 cm⁻¹ in larger bases with h and i functions; there the correlated levels of the table lie up to about 430 cm⁻¹ lower, $N_1=0.396$ bohr⁻³ and $a=-1.08$ cm⁻¹. A core relaxed for the average of 3d² contracts the 3d orbital: $N_1=0.472$ and $N_3=0.257$ bohr⁻³, $a=-1.29$ cm⁻¹, and $\alpha_T$ from valence correlation falls to 54.5 cm⁻¹ in def2-QZVPP and 56.5 cm⁻¹ in a large basis. The coefficients $b$, $c$ and the term shifts change with $N_1$ and $N_3$. Across these settings the orbit-orbit part is between $-1.7$ % and $-2.4$ % of the correlation part.

## What is general and what is not

The sign $a<0$ holds under the assumptions of the theorem. The sign of an empirical Trees parameter is not a theorem. The calculation above obtains a positive value from correlation in one ion; no universal sign is claimed for other ions or shells.

Nor is the smallness of $a$ universal. If the orbitals contract hydrogenically with nuclear charge $Z$, then $N_k\propto Z^3$ and $|a|\propto\alpha^2Z^3$, while Slater integrals grow as $Z$. Relative to the Coulomb intervals the effect grows as $\alpha^2Z^2$. At high charge spin-orbit coupling also mixes the terms, and a description by $L$ and one nonrelativistic radial function loses its validity.

The numerical output below covers the test shells and, with further digits, the Ti²⁺ calculation in def2-QZVPP with the frozen Ti⁴⁺ core. It does not include the values for other bases and for a relaxed core, or the partial results for single excitations 3d→nd and for pairs of d orbitals.

## Numbers as computed

```
TEST SHELLS, R ~ r^l (1 - s r^2) exp(-r^2), r in bohr
l=1, s=0.7: a = -0.212079 alpha^2 hartree; max relative error 1e-15
  t_k^2: k=1: 6
  direct E_oo(L=0..2l)/alpha^2 [hartree]: 0.84831 0.42416 -0.42416
l=2, s=0.0: a = -0.095375 alpha^2 hartree; max relative error 5e-15
  t_k^2: k=1: 30, k=3: 360/7
  direct E_oo(L=0..2l)/alpha^2 [hartree]: 1.46689 1.03435 0.49165 0.08060 -0.84360
l=3, s=0.0: a = -0.066799 alpha^2 hartree; max relative error 4e-15
  t_k^2: k=1: 84, k=3: 168, k=5: 2100/11
  direct E_oo(L=0..2l)/alpha^2 [hartree]: 2.11974 1.65093 1.11629 0.69718 0.18110 -0.21945 -1.28848
Factor of N_3 in a (d shell): 3/98 ; factor of N_5 (f shell): 5/484
d^3: 120 states, max error 1e-14 alpha^2 hartree
TI2+ 3d^2, def2-QZVPP, frozen Ti4+ core
basis functions 93, valence orbitals 84
fine-structure constant 0.007297353; 1 hartree = 219474.631 cm^-1
average 3d orbital energy -0.90730 hartree
N_1 = 0.40367 bohr^-3, N_3 = 0.21859 bohr^-3
orbit-orbit coefficient of L(L+1): a = -1.1012 cm^-1 = -5.0176e-06 hartree
coefficient of C_SO(5): b = -0.7821 cm^-1; per electron c = 8.1716 cm^-1
  orbit-orbit shift of 3F: 0.782 cm^-1
  orbit-orbit shift of 1D: 5.825 cm^-1
  orbit-orbit shift of 3P: 11.795 cm^-1
  orbit-orbit shift of 1G: -9.592 cm^-1
  orbit-orbit shift of 1S: 16.343 cm^-1
single configuration (3 singlet, 3 triplet pair states):
  above 3F: 1D 10331.9, 3P 12527.2, 1G 16177.9 cm^-1
  Trees parameter -0.000 cm^-1
valence full CI (427 singlet, 427 triplet pair states):
  above 3F: 1D 8247.3, 3P 11013.8, 1G 14537.3 cm^-1
  Trees parameter 61.620 cm^-1
ratio orbit-orbit / correlation part: -0.0179
sum of both contributions: 60.519 cm^-1
```
